# Maximum power of a one-channel coherent heat engine: verification in Python

```python
"""
Result under test: the largest power of a one-channel coherent heat engine,
over all transmissions 0 <= T(E) <= 1 and all biases, is
    P_max = A pi^2 k^2 (Th - Tc)^2 / h,   A = 0.0321 (three figures),
reached by a step that passes electrons above E0 = W Th / (Th - Tc).
Symbols: Th, Tc  hot and cold temperatures; W = mu_cold - mu_hot, mu_hot = 0;
x = W / (k (Th - Tc)); L(x) = ln(1 + exp(-x)); g(x) = x L(x);
D(x) = -Li2(-exp(-x)).  One channel means one spin direction.
In the general tests k = h = 1; the example uses meV and K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, linprog, minimize, minimize_scalar
from scipy.special import expit, spence


def L(x):
    return np.log1p(np.exp(-x))


def g(x):
    return x * L(x)


def D(x):
    return -spence(1.0 + np.exp(-x))


def window(E, W, th, tc):
    """Hot minus cold occupation; th and tc are thermal energies."""
    return expit(-E / th) - expit(-(E - W) / tc)


# ---- optimum of the one-variable function, and its uniqueness ----
x_opt = brentq(lambda x: (1 + np.exp(x)) * L(x) - x, 0.1, 5.0, xtol=1e-14)
direct = minimize_scalar(lambda x: -g(x), bounds=(0.01, 10), method="bounded",
                         options={"xatol": 1e-9})
assert abs(direct.x - x_opt) < 1e-5
grid = np.linspace(0, 15, 301)
assert np.all(np.diff((1 + np.exp(grid)) * L(grid)) < 0)
A = g(x_opt) / np.pi**2
assert round(A, 4) == 0.0321

# ---- best transmission found by a linear program, threshold not supplied ----
th, tc = 1.0, 0.4
dE = 0.025
E_bins = np.arange(-15, 15, dE) + dE / 2
n_bins = len(E_bins)
SCALE = 1e4   # keeps small tail coefficients above the solver tolerance


def best_transmission(W):
    gain = W * window(E_bins, W, th, tc) * dE
    # the single row (sum of T <= number of bins) can never bind
    res = linprog(-SCALE * gain, A_ub=np.ones((1, n_bins)), b_ub=[n_bins],
                  bounds=(0, 1), method="highs")
    assert res.status == 0
    return float(gain @ res.x), res.x, gain


p_bound = g(x_opt) * (th - tc)**2
scan_error = 0.0
for x in np.linspace(-3, 3, 25):
    p_lp = best_transmission(x * (th - tc))[0]
    scan_error = max(scan_error,
                     abs(p_lp - g(abs(x)) * (th - tc)**2) / p_bound)
assert scan_error < 1e-3      # error from the finite bin at the step edge
lp = minimize_scalar(lambda x: -best_transmission(x * (th - tc))[0],
                     bounds=(0.3, 3), method="bounded",
                     options={"xatol": 1e-3})
assert abs(-lp.fun / p_bound - 1) < 1e-3
assert abs(lp.x - x_opt) < 0.05   # flat maximum plus bin noise
W_lp = lp.x * (th - tc)
_, T_lp, gain_lp = best_transmission(W_lp)
edge_lp = W_lp * th / (th - tc)
clear = (np.abs(E_bins - edge_lp) > dE) & (np.abs(SCALE * gain_lp) > 1e-5)
assert np.allclose(T_lp[clear], (E_bins > edge_lp)[clear], atol=1e-6)


# ---- power, heat and efficiency from their defining integrals ----
def step_integrals(W, th, tc):
    edge = W * th / (th - tc)
    top = edge + 45 * th
    opts = {"epsabs": 1e-13, "epsrel": 1e-10, "limit": 300}
    number = quad(lambda E: window(E, W, th, tc), edge, top, **opts)[0]
    heat = quad(lambda E: E * window(E, W, th, tc), edge, top, **opts)[0]
    return number, heat


def efficiency(x, carnot):
    return carnot / (1 + (2 - carnot) * D(x) / g(x))


for a, b in [(1.0, 0.9), (1.0, 0.5), (1.0, 0.1), (2.5, 1.0)]:
    for x in (0.5, x_opt, 2.0):
        W = x * (a - b)
        number, heat = step_integrals(W, a, b)
        assert abs(W * number / (g(x) * (a - b)**2) - 1) < 1e-6
        heat_formula = (a - b) * (a * g(x) + (a + b) * D(x))
        assert abs(heat / heat_formula - 1) < 1e-6
        assert abs(W * number / heat / efficiency(x, 1 - b / a) - 1) < 1e-6
        assert abs(W / number / (x / L(x)) - 1) < 1e-6

# ---- example: GaAs point contact, energies in meV ----
T_hot, T_cold = 6.0, 4.0
meV = 1e-3 * const.e
kB = const.k / meV
kh, kc = kB * T_hot, kB * T_cold
W_ex = x_opt * (kh - kc)
edge_ex = W_ex * T_hot / (T_hot - T_cold)
number, heat = step_integrals(W_ex, kh, kc)
to_fW = meV**2 / const.h * 1e15
P_ex = W_ex * number * to_fW
J_ex = heat * to_fW
I_ex = const.e * number * meV / const.h
R_ex = W_ex * 1e-3 / I_ex
P_formula = A * np.pi**2 * const.k**2 * (T_hot - T_cold)**2 / const.h * 1e15
assert abs(P_ex / P_formula - 1) < 1e-6
assert abs(R_ex / (const.h / const.e**2 * x_opt / L(x_opt)) - 1) < 1e-6
carnot = 1 - T_cold / T_hot


# ---- transmission of an inverted parabola, checked by integration ----
def parabola_transmission(eps, X=14.0):
    """eps = energy above the top / (hbar omega), length in oscillator units."""
    k = np.sqrt(X**2 + 2 * eps)
    slope = X / k                       # dk/dx at +X; opposite sign at -X
    psi = 1 / np.sqrt(k) + 0j
    start = [psi, (1j * k - slope / (2 * k)) * psi]
    sol = solve_ivp(lambda x, y: [y[1], -(x**2 + 2 * eps) * y[0]], (X, -X),
                    start, method="DOP853", rtol=1e-9, atol=1e-11)
    f, df = sol.y[:, -1]
    incident = np.sqrt(k) / 2 * (f + (df - slope / (2 * k) * f) / (1j * k))
    return 1 / abs(incident)**2


for eps in (-0.2, 0.0, 0.15):
    assert abs(parabola_transmission(eps) - expit(2 * np.pi * eps)) < 1e-3

# ---- neglected effects, with rough GaAs values ----
curvature, spacing, fermi = 1.0, 3.0, 10.0      # meV


def saddle_power(W, top, curv, step=0.01, shift=0.0):
    E = np.arange(-15, 25, step) + step / 2
    T = expit(2 * np.pi * (E - top - shift) / curv)
    return W * np.sum(T * window(E, W, kh, kc)) * step * to_fW


def best_saddle(curv, step=0.01):
    res = minimize(lambda v: -saddle_power(v[0], v[1], curv, step),
                   [W_ex, edge_ex], method="Nelder-Mead",
                   options={"xatol": 1e-6, "fatol": 1e-8, "maxiter": 1000})
    assert res.success
    return -res.fun, res.x


P_sharp, _ = best_saddle(0.05, 0.005)
assert abs(P_sharp / P_ex - 1) < 2e-3          # sharp limit recovers the step
P_saddle, (W_s, top_s) = best_saddle(curvature)
P_fine, _ = best_saddle(curvature, 0.005)
mesh_shift = abs(P_fine - P_saddle)
assert mesh_shift < 1e-3 * P_saddle
assert P_saddle < P_ex
P_second = saddle_power(W_s, top_s, curvature, shift=spacing)
empty_bottom = expit(-fermi / kh)

# Ballistic phonon radiation: one longitudinal and two transverse modes
speeds = np.array([5000.0, 3000.0, 3000.0])     # m/s
area = 1e-12                                    # m^2
bose = quad(lambda u: u**3 / np.expm1(u), 1e-9, 60)[0]
radiation = const.k**4 * bose / (8 * np.pi**2 * const.hbar**3)
closed = np.pi**2 * const.k**4 / (120 * const.hbar**3)
assert abs(radiation / closed - 1) < 1e-7
J_lattice = radiation * np.sum(speeds**-2) * (T_hot**4 - T_cold**4) * area

print(f"Optimal x = W/(k(Th-Tc)): {x_opt:.5f}")
print(f"L at optimum: {L(x_opt):.5f}")
print(f"g at optimum: {g(x_opt):.5f}")
print(f"Coefficient A = g/pi^2: {A:.5f}")
print(f"D at optimum: {D(x_opt):.5f}")
print(f"D/g at optimum: {D(x_opt) / g(x_opt):.4f}")
print(f"P_max/(Th-Tc)^2: {P_formula / (T_hot - T_cold)**2:.3f} fW/K^2")
print(f"Linear program: test temperatures Th = {th}, Tc = {tc} (k = 1)")
print(f"Linear program: number of energy bins {n_bins}")
print(f"Linear program: best power / formula {-lp.fun / p_bound:.6f}")
print(f"Linear program: best x {lp.x:.3f}")
print(f"Linear program: largest scan error / P_max {scan_error:.1e}")
print(f"Example hot, cold temperature: {T_hot:.1f}, {T_cold:.1f} K")
print(f"k Th, k Tc: {kh:.4f}, {kc:.4f} meV")
print(f"k (Th-Tc): {kh - kc:.4f} meV")
print(f"Optimal W: {W_ex:.4f} meV (voltage {W_ex:.4f} mV)")
print(f"Step energy above mu_hot: {edge_ex:.4f} meV")
print(f"Maximum power, one spin: {P_ex:.1f} fW")
print(f"Maximum power, two spins: {2 * P_ex:.1f} fW")
print(f"Current, one spin: {I_ex * 1e9:.3f} nA")
print(f"Matched load, one spin: {R_ex / 1e3:.2f} kOhm")
print(f"Matched load, two spins: {R_ex / 2e3:.2f} kOhm")
print(f"Heat from hot electrons, one spin: {J_ex:.1f} fW")
print(f"Carnot efficiency: {carnot:.4f}")
print(f"Efficiency at maximum power: {P_ex / J_ex:.4f}")
print(f"Efficiency / Carnot: {P_ex / J_ex / carnot:.4f}")
print(f"Rough barrier curvature energy: {curvature:.1f} meV")
print(f"Step width, curvature/(2 pi): {curvature / (2 * np.pi):.3f} meV")
print(f"Saddle: best W {W_s:.4f} meV, barrier top {top_s:.4f} meV")
print(f"Saddle: best power, one spin {P_saddle:.1f} fW")
print(f"Saddle: loss against sharp step {100 * (1 - P_saddle / P_ex):.2f} %")
print(f"Saddle: shift on halving energy mesh {mesh_shift:.1e} fW")
print(f"Rough subband spacing: {spacing:.1f} meV")
print(f"Second subband: added power, one spin {P_second:.2f} fW")
print(f"Second subband: share of saddle power {100*P_second/P_saddle:.2f} %")
print(f"Rough Fermi energy: {fermi:.1f} meV")
print(f"Empty fraction at hot band bottom: {empty_bottom:.1e}")
print(f"Rough sound speeds: {speeds[0]:.0f} (long.), {speeds[1]:.0f} (tr.) m/s")
print(f"Lattice section: {area * 1e12:.1f} um^2")
print(f"Lattice heat if crystal has the gradient: {J_lattice * 1e6:.2f} uW")
print(f"Lattice heat / electron heat: {J_lattice * 1e15 / J_ex:.1e}")
print("finished without a failed check")
```

Running it gives:

```
Optimal x = W/(k(Th-Tc)): 1.14455
L at optimum: 0.27639
g at optimum: 0.31635
Coefficient A = g/pi^2: 0.03205
D at optimum: 0.29608
D/g at optimum: 0.9359
P_max/(Th-Tc)^2: 91.007 fW/K^2
Linear program: test temperatures Th = 1.0, Tc = 0.4 (k = 1)
Linear program: number of energy bins 1200
Linear program: best power / formula 1.000033
Linear program: best x 1.148
Linear program: largest scan error / P_max 4.4e-05
Example hot, cold temperature: 6.0, 4.0 K
k Th, k Tc: 0.5170, 0.3447 meV
k (Th-Tc): 0.1723 meV
Optimal W: 0.1973 meV (voltage 0.1973 mV)
Step energy above mu_hot: 0.5918 meV
Maximum power, one spin: 364.0 fW
Maximum power, two spins: 728.1 fW
Current, one spin: 1.845 nA
Matched load, one spin: 106.89 kOhm
Matched load, two spins: 53.45 kOhm
Heat from hot electrons, one spin: 2795.6 fW
Carnot efficiency: 0.3333
Efficiency at maximum power: 0.1302
Efficiency / Carnot: 0.3906
Rough barrier curvature energy: 1.0 meV
Step width, curvature/(2 pi): 0.159 meV
Saddle: best W 0.1854 meV, barrier top 0.6412 meV
Saddle: best power, one spin 316.8 fW
Saddle: loss against sharp step 12.98 %
Saddle: shift on halving energy mesh 5.6e-11 fW
Rough subband spacing: 3.0 meV
Second subband: added power, one spin 3.65 fW
Second subband: share of saddle power 1.15 %
Rough Fermi energy: 10.0 meV
Empty fraction at hot band bottom: 4.0e-09
Rough sound speeds: 5000 (long.), 3000 (tr.) m/s
Lattice section: 1.0 um^2
Lattice heat if crystal has the gradient: 0.69 uW
Lattice heat / electron heat: 2.5e+05
finished without a failed check
```
